# Electro-optic energy and the validity of third-derivative modulated reflectance: a numerical check

```python
"""
Result under test: theta = (c F^2)^(1/3), c = hbar^2/(2 mu), is about 41 meV
for mu = 0.055 m0 and F = 100 kV/cm; with broadening Gamma = 10 meV the
third-derivative form of modulated reflectance is then not valid.

Symbols: energies in meV, lengths in nm, F = force eF in meV/nm.
theta = electro-optic energy; omega = theta/4^(1/3); W = photon energy - gap;
z = W + i Gamma. The response change is scaled so that the zero-field
absorption part is pi*sqrt(W) and the slowly varying 1/E^2 factor is dropped.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import minimize
from scipy.signal import find_peaks
from scipy.special import airy

MEV = 1e-3 * const.e
mass_ratio = 0.055
field_kvcm = 100.0
gamma = 10.0


def kinetic_constant(mass):
    """hbar^2/(2 mass m0) in meV nm^2."""
    return const.hbar**2 / (2 * mass * const.m_e) / MEV * 1e18


def force(kvcm):
    """Force on one elementary charge in meV/nm."""
    return kvcm * 1e5 * const.e * 1e-9 / MEV


c = kinetic_constant(mass_ratio)


def electro_optic(kvcm, mass=mass_ratio):
    return (kinetic_constant(mass) * force(kvcm)**2)**(1 / 3)


def airy_response(z, theta):
    """Full response in the field, up to a field-independent constant."""
    eta = -np.asarray(z, dtype=complex) / theta
    rot = np.exp(2j * np.pi / 3)
    ai, aip, _, _ = airy(eta)
    out, outp, _, _ = airy(rot * eta)
    factor = 2 * np.exp(-1j * np.pi / 3)
    wave, wavep = factor * out, factor * rot * outp
    return 1j * np.pi**2 * np.sqrt(theta) * (aip * wavep - eta * ai * wave)


def full_change(z, theta):
    z = np.asarray(z, dtype=complex)
    return airy_response(z, theta) - 1j * np.pi * np.sqrt(z)


def third_derivative(z, theta):
    z = np.asarray(z, dtype=complex)
    return 1j * np.pi * theta**3 / 32 * z**(-2.5)


theta = electro_optic(field_kvcm)
omega = theta / 4**(1 / 3)
F = force(field_kvcm)
assert abs(theta - 41) < 0.5

# Test 1: discretized Schroedinger equation, no Airy functions.
# The in-plane motion is integrated out, so the z-derivative of the response
# is the one-dimensional Green function at zero electron-hole separation.
step, half_length = 0.02, 2000.0
half_count = int(round(half_length / step))
position = step * np.arange(-half_count, half_count + 1)


def lattice_green(z, slope):
    bands = np.empty((3, position.size), dtype=complex)
    bands[0] = bands[2] = -c / step**2
    bands[1] = 2 * c / step**2 + slope * position - z
    source = np.zeros(position.size, dtype=complex)
    source[half_count] = 1 / step
    return solve_banded((1, 1), bands, source)[half_count]


green_error = 0.0
for energy in (-20.0, 5.0, 60.0):
    z = energy + 1j * gamma
    numeric = np.pi * np.sqrt(c) * (lattice_green(z, F) - lattice_green(z, 0))
    d = 0.01
    formula = (full_change(z + d, theta) - full_change(z - d, theta)) / (2 * d)
    green_error = max(green_error, abs(numeric / formula - 1))
# Tolerance covers the weak reflection from the end of the finite box.
assert green_error < 5e-3, green_error

# Test 2: direct time integral with the cubic field phase.
root_time = np.linspace(1e-5, np.sqrt(25 / gamma), 2_000_001)
time = root_time**2
cubic = np.expm1(-1j * omega**3 * time**3 / 3)
time_error = 0.0
for energy in (-20.0, 0.0, 60.0):
    z = energy + 1j * gamma
    integrand = 2 * root_time**(-2) * np.exp(1j * z * time) * cubic
    integral = trapezoid(integrand, root_time)
    value = 1j * np.sqrt(np.pi) / 2 * np.exp(-0.75j * np.pi) * integral
    time_error = max(time_error, abs(value / full_change(z, theta) - 1))
assert time_error < 1e-4, time_error

# Test 3: third derivative of the zero-field response taken numerically.
mp.mp.dps = 30
z_test = mp.mpc(7, gamma)
slope3 = mp.diff(lambda q: 1j * mp.pi * mp.sqrt(q), z_test, 3)
ratio = complex(slope3) * theta**3 / 12 / third_derivative(7 + 1j * gamma, theta)
assert abs(ratio - 1) < 1e-7

# Test 4: weak-field limit and first correction of the full field-induced change.
coefficient = 105 / 16
small = 0.05
theta_small = small * gamma * 4**(1 / 3)
edge = 1j * gamma
relative = full_change(edge, theta_small) / third_derivative(edge, theta_small) - 1
assert abs(relative / (-1j * coefficient * small**3) - 1) < 0.02

# Test 5: uniform error bound over the spectrum.
W = np.linspace(-100, 250, 1401)
spectrum_z = W + 1j * gamma
field_rule = field_kvcm * (gamma / 3 / omega)**1.5
field_ten = field_kvcm * ((0.1 / coefficient)**(1 / 3) * gamma / omega)**1.5


def worst_error(kvcm):
    th = electro_optic(kvcm)
    difference = full_change(spectrum_z, th) - third_derivative(spectrum_z, th)
    return np.max(abs(difference)) / abs(third_derivative(edge, th))


def error_bound(kvcm):
    return coefficient * (electro_optic(kvcm) / 4**(1 / 3) / gamma)**3


for kvcm in (2.0, field_ten, field_rule, field_kvcm):
    assert worst_error(kvcm) <= error_bound(kvcm) * (1 + 1e-6)

# Test 6: failure at the working field, measured on the full field-induced change.
full = full_change(spectrum_z, theta)
approx = third_derivative(spectrum_z, theta)
misfit = np.max(abs(full - approx)) / np.max(abs(full))
edge_ratio = abs(third_derivative(edge, theta) / full_change(edge, theta))
assert misfit > 1 and edge_ratio > 2

theta_90 = electro_optic(90.0)
small_mod = full - full_change(spectrum_z, theta_90)
small_mod_td = approx - third_derivative(spectrum_z, theta_90)
mod_misfit = np.max(abs(small_mod - small_mod_td)) / np.max(abs(small_mod))
assert mod_misfit > 1


# Test 7: fit the third-derivative shape with free complex amplitude,
# edge energy and width.
def fit_shape(data):
    def residual(parameters):
        shift, width = parameters[0], abs(parameters[1]) + 0.1
        shape = (W - shift + 1j * width)**(-2.5)
        shape = shape / np.linalg.norm(shape)
        amplitude = np.vdot(shape, data)
        return np.linalg.norm(data - amplitude * shape) / np.linalg.norm(data)
    trials = [minimize(residual, start, method="Nelder-Mead",
                       options={"xatol": 1e-4, "fatol": 1e-8, "maxiter": 1000})
              for start in ((0, 10), (0, 35), (25, 35))]
    best = min(trials, key=lambda t: t.fun)
    return best.x[0], abs(best.x[1]) + 0.1, best.fun


low_shift, low_width, low_residual = fit_shape(
    full_change(spectrum_z, electro_optic(2.0)))
high_shift, high_width, high_residual = fit_shape(full)
assert low_residual < 0.05 and abs(low_width / gamma - 1) < 0.05
assert high_residual > 0.1 and abs(high_width / gamma - 1) > 0.2

# Test 8: recover the field from oscillation extrema of the field-induced change,
# using only those inside the energy window below.
W_fine = np.arange(100, 260, 0.05)
signal = full_change(W_fine + 1j * gamma, theta).imag
extrema = np.sort(np.r_[find_peaks(signal)[0], find_peaks(-signal)[0]])
positions = W_fine[extrema]
assert len(positions) >= 4
slope = np.polyfit(np.arange(len(positions)), positions**1.5, 1)[0]
field_found = slope * 4 / (3 * np.pi) / np.sqrt(c) / force(1.0)
# Tolerance covers the envelope's small shift of the extrema.
assert abs(field_found / field_kvcm - 1) < 0.03

# Neglected effects, sized with rough typical GaAs values.
gap, permittivity, breakdown = 1420.0, 13.0, 400.0
m_electron, m_heavy, m_light = 0.067, 0.5, 0.08
temperature = 300.0
hartree = const.physical_constants["Hartree energy"][0] / MEV
bohr = const.physical_constants["Bohr radius"][0] * 1e9
binding = hartree / 2 * mass_ratio / permittivity**2
radius = bohr * permittivity / mass_ratio
ionization = binding / radius / force(1.0)
thermal = const.k * temperature / MEV
theta_heavy = electro_optic(field_kvcm, 1 / (1 / m_electron + 1 / m_heavy))
theta_light = electro_optic(field_kvcm, 1 / (1 / m_electron + 1 / m_light))
action = quad(lambda e: np.sqrt(max(gap**2 - 4 * e**2, 0) / (2 * gap * c)),
              -gap / 2, gap / 2)[0] * 2 / F
assert abs(action / (np.pi / 8**0.5 * (gap / theta)**1.5) - 1) < 1e-5
doping_cm3, depth_nm = 1e15, 100.0
field_change = (const.e * doping_cm3 * 1e6 * depth_nm * 1e-9
                / (permittivity * const.epsilon_0) / 1e5)
occupation = np.exp(-gap / (2 * thermal))

print(f"reduced mass: {mass_ratio:.3f} m0")
print(f"field: {field_kvcm:.0f} kV/cm")
print(f"broadening Gamma: {gamma:.0f} meV")
print(f"hbar^2/(2 mu): {c:.1f} meV nm^2")
print(f"force eF: {F:.2f} meV/nm")
print(f"theta cubed: {theta**3:.0f} meV^3")
print(f"electro-optic energy theta: {theta:.2f} meV")
print(f"electro-optic length theta/eF: {theta / F:.2f} nm")
print(f"omega = theta/4^(1/3): {omega:.2f} meV")
print(f"theta/Gamma: {theta / gamma:.2f}")
print(f"omega/Gamma: {omega / gamma:.2f}")
print(f"error-bound coefficient: {coefficient:.4f}")
print(f"error bound at 100 kV/cm: {error_bound(field_kvcm):.0f} x edge amplitude")
print(f"largest field, omega = Gamma/3: {field_rule:.2f} kV/cm")
print(f"error bound there: {100 * error_bound(field_rule):.1f} %")
print(f"actual worst error there: {100 * worst_error(field_rule):.1f} %")
print(f"field for 10 % error bound: {field_ten:.2f} kV/cm")
print(f"Gamma needed at 100 kV/cm, 3 omega: {3 * omega:.1f} meV")
print(f"edge amplitude, third-derivative/full: {edge_ratio:.2f}")
print(f"worst misfit/full peak, 0 to 100 kV/cm: {misfit:.2f}")
print(f"worst misfit/full peak, 90 to 100 kV/cm: {mod_misfit:.2f}")
print(f"fit at 2 kV/cm, width: {low_width:.2f} meV")
print(f"fit at 2 kV/cm, edge shift: {low_shift:.2f} meV")
print(f"fit at 2 kV/cm, residual norm: {100 * low_residual:.2f} %")
print(f"fit at 100 kV/cm, width: {high_width:.1f} meV")
print(f"fit at 100 kV/cm, edge shift: {high_shift:.1f} meV")
print(f"fit at 100 kV/cm, residual norm: {100 * high_residual:.1f} %")
print("extrema in the fit window, energy above gap (meV):", " ".join(f"{p:.1f}" for p in positions))
print(f"slope of W^(3/2) per extremum: {slope:.1f} meV^(3/2)")
print(f"field from extrema: {field_found:.1f} kV/cm")
print(f"Green-function test, largest error: {green_error:.1e}")
print(f"time-integral test, largest error: {time_error:.1e}")
print(f"rough GaAs gap: {gap:.0f} meV")
print(f"rough relative permittivity: {permittivity:.0f}")
print(f"rough masses e, hh, lh: {m_electron}, {m_heavy}, {m_light} m0")
print(f"exciton binding: {binding:.2f} meV")
print(f"exciton radius: {radius:.1f} nm")
print(f"field that drops the exciton binding energy over one radius: {ionization:.2f} kV/cm")
print(f"theta heavy hole: {theta_heavy:.1f} meV")
print(f"theta light hole: {theta_light:.1f} meV")
print(f"interband tunnelling exponent: {action:.0f}")
print(f"rough breakdown field: {breakdown:.0f} kV/cm")
print(f"field/breakdown field: {field_kvcm / breakdown:.2f}")
print(f"nonparabolicity at last extremum: {100 * positions[-1] / (2 * gap):.1f} %")
print(f"residual doping: {doping_cm3:.0e} cm^-3")
print(f"field change over {depth_nm:.0f} nm: {field_change:.2f} kV/cm")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {thermal:.1f} meV")
print(f"omega/kT, if Gamma rose to kT: {omega / thermal:.2f}")
print(f"intrinsic band-edge occupation scale: {occupation:.1e}")
print("every check passed")
```

Output:

```
reduced mass: 0.055 m0
field: 100 kV/cm
broadening Gamma: 10 meV
hbar^2/(2 mu): 692.7 meV nm^2
force eF: 10.00 meV/nm
theta cubed: 69272 meV^3
electro-optic energy theta: 41.07 meV
electro-optic length theta/eF: 4.11 nm
omega = theta/4^(1/3): 25.87 meV
theta/Gamma: 4.11
omega/Gamma: 2.59
error-bound coefficient: 6.5625
error bound at 100 kV/cm: 114 x edge amplitude
largest field, omega = Gamma/3: 4.62 kV/cm
error bound there: 24.3 %
actual worst error there: 18.6 %
field for 10 % error bound: 2.97 kV/cm
Gamma needed at 100 kV/cm, 3 omega: 77.6 meV
edge amplitude, third-derivative/full: 9.54
worst misfit/full peak, 0 to 100 kV/cm: 8.04
worst misfit/full peak, 90 to 100 kV/cm: 7.99
fit at 2 kV/cm, width: 10.01 meV
fit at 2 kV/cm, edge shift: 0.26 meV
fit at 2 kV/cm, residual norm: 1.67 %
fit at 100 kV/cm, width: 34.1 meV
fit at 100 kV/cm, edge shift: 22.8 meV
fit at 100 kV/cm, residual norm: 45.9 %
extrema in the fit window, energy above gap (meV): 116.8 152.0 183.9 213.1 240.5
slope of W^(3/2) per extremum: 617.4 meV^(3/2)
field from extrema: 99.6 kV/cm
Green-function test, largest error: 1.5e-04
time-integral test, largest error: 1.3e-13
rough GaAs gap: 1420 meV
rough relative permittivity: 13
rough masses e, hh, lh: 0.067, 0.5, 0.08 m0
exciton binding: 4.43 meV
exciton radius: 12.5 nm
field that drops the exciton binding energy over one radius: 3.54 kV/cm
theta heavy hole: 40.1 meV
theta light hole: 47.1 meV
interband tunnelling exponent: 226
rough breakdown field: 400 kV/cm
field/breakdown field: 0.25
nonparabolicity at last extremum: 8.5 %
residual doping: 1e+15 cm^-3
field change over 100 nm: 1.39 kV/cm
temperature: 300 K
thermal energy kT: 25.9 meV
omega/kT, if Gamma rose to kT: 1.00
intrinsic band-edge occupation scale: 1.2e-12
every check passed
```
